# Peak frequency and wavelength of Debye phonons at 1 K: a program that tests the result

```python
# Result under test: the thermal energy density per unit frequency of
# three-dimensional Debye phonons, u_f = 12 pi h f^3 / (v^3 (exp(x) - 1)),
# x = h f / (kB T), has one maximum at x = 2.8214. At T = 1 K this is near
# 59 GHz; for sound speed v = 5000 m/s the phonon wavelength v/f is near 85 nm.
# f: ordinary frequency, v: sound speed, T: temperature, box: side of a cube.
# Zero-point energy is left out of u_f. SI units inside, laboratory units printed.
import numpy as np
from scipy.constants import h, hbar, k as kB, e as charge, atomic_mass, pi
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw, expit

T = 1.0
v = 5000.0
GHz, nm = 1e9, 1e-9


def mean_energy(f):
    """Mean thermal energy of one mode."""
    return h * f / np.expm1(h * f / (kB * T))


def spectrum(f, inverse_cubes):
    """Energy per volume and frequency; inverse_cubes = sum of 1/v^3."""
    return 4 * pi * f**2 * inverse_cubes * mean_energy(f)


def total_energy(inverse_cubes):
    return pi**2 * (kB * T)**4 * inverse_cubes / (30 * hbar**3)


def triple_counts(radius, hard_wall=False):
    """Number of integer triples with each squared length up to radius^2.
    Periodic box: all integers. Hard walls: positive integers only."""
    size = radius**2 + 1
    counts = np.zeros(size)
    counts[0] = 1.0
    for axis in range(3):
        new = np.zeros(size) if hard_wall else counts.copy()
        weighted = counts if hard_wall else 2 * counts
        for n in range(1, radius + 1):
            new[n * n:] += weighted[:size - n * n]
        counts = new
    return counts


counts = triple_counts(800)
lengths = np.sqrt(np.arange(1, counts.size))
counts_nonzero = counts[1:]


def binned_energy(branches, box, edges, by_wavelength=False):
    """Sum of mode energies per volume and per bin width."""
    result = np.zeros(len(edges) - 1)
    for speed, number in branches:
        f = speed * lengths / box
        variable = speed / f if by_wavelength else f
        weights = number * counts_nonzero * mean_energy(f)
        result += np.histogram(variable, bins=edges, weights=weights)[0]
    return result / box**3 / np.diff(edges)


def summed_energy(branches, box):
    return sum(number * np.sum(counts_nonzero * mean_energy(speed * lengths / box))
               for speed, number in branches) / box**3


def smooth_peak(edges, values, degree):
    """Maximum of a polynomial fitted to the logarithm of binned values."""
    centres = (edges[1:] + edges[:-1]) / 2
    middle, half = centres.mean(), np.ptp(centres) / 2
    fit = np.polyfit((centres - middle) / half, np.log(values), degree)
    grid = np.linspace(-1, 1, 20001)
    return middle + half * grid[np.argmax(np.polyval(fit, grid))]


# Derived peak positions and main numbers
x_f = 3 + lambertw(-3 * np.exp(-3)).real
x_w = 5 + lambertw(-5 * np.exp(-5)).real
f_peak = x_f * kB * T / h
wavelength = v / f_peak
wavelength_peak = h * v / (x_w * kB * T)
inv3 = 3 / v**3
height = spectrum(f_peak, inv3)
energy = total_energy(inv3)
occupation = 1 / np.expm1(x_f)
f_low = brentq(lambda f: spectrum(f, inv3) - height / 2, 1e9, f_peak)
f_high = brentq(lambda f: spectrum(f, inv3) - height / 2, f_peak, 3e11)

# Mean energy from an explicit Boltzmann sum over oscillator levels
levels = np.arange(2000)
for x in (0.1, 1.0, x_f, 8.0):
    boltzmann = np.exp(-levels * x)
    explicit = kB * T * x * np.sum(levels * boltzmann) / np.sum(boltzmann)
    assert np.isclose(explicit, mean_energy(x * kB * T / h), rtol=1e-10)

# Peaks, height and total from box modes; tolerances cover binning and graininess
box = 12e-6
f_edges = np.linspace(36, 84, 13) * GHz
f_bins = binned_energy([(v, 3)], box, f_edges)
f_counted = smooth_peak(f_edges, f_bins, 3)
assert abs(f_counted / f_peak - 1) < 0.01
w_edges = np.linspace(33, 66, 12) * nm
w_bins = binned_energy([(v, 3)], box, w_edges, by_wavelength=True)
w_counted = smooth_peak(w_edges, w_bins, 4)
assert abs(w_counted / wavelength_peak - 1) < 0.015
peak_bin = np.searchsorted(f_edges, f_peak) - 1
assert abs(f_bins[peak_bin] / height - 1) < 0.005
assert abs(summed_energy([(v, 3)], box) / energy - 1) < 1e-3

# One maximum without zero-point energy, none with it; effect of a cutoff
x_grid = np.linspace(0.01, 30, 30000)
thermal = x_grid**3 / np.expm1(x_grid)
assert np.count_nonzero(np.diff(np.sign(np.diff(thermal)))) == 1
assert np.all(np.diff(thermal + x_grid**3 / 2) > 0)
for x_cut, interior in ((2.6, False), (3.0, True)):
    below = thermal[x_grid <= x_cut]
    assert (np.argmax(below) < below.size - 1) == interior

# Bismuth, rough typical values
v_long, v_trans = 2300.0, 1200.0
density, mass_number = 9800.0, 209.0
slowest, fastest = 900.0, 2500.0
side = 1e-3
carriers = 3e23
fermi_electron, fermi_hole = 0.030, 0.010
branches = [(v_long, 1), (v_trans, 2)]
inv3_bi = 1 / v_long**3 + 2 / v_trans**3
atoms = density / (mass_number * atomic_mass)
f_debye = (9 * atoms / (4 * pi * inv3_bi))**(1 / 3)
theta = h * f_debye / kB
T_limit = theta / x_f
share = 2 / v_trans**3 / inv3_bi
energy_bi = total_energy(inv3_bi)

# Unequal speeds: same peak frequency, total and branch share from box modes
box_bi = 3e-6
bi_bins = binned_energy(branches, box_bi, f_edges)
f_counted_bi = smooth_peak(f_edges, bi_bins, 3)
assert abs(f_counted_bi / f_peak - 1) < 0.01
counted_bi = summed_energy(branches, box_bi)
assert abs(counted_bi / energy_bi - 1) < 2e-3
assert abs(summed_energy(branches[1:], box_bi) / counted_bi - share) < 2e-3

# Debye cutoff: explicit number of modes equals three per atom
small = 20e-9
modes = sum(number * counts[:int((f_debye * small / speed)**2) + 1].sum()
            for speed, number in branches)
assert abs(modes / (3 * atoms * small**3) - 1) < 0.01

# Lattice dispersion: sine law, cell with two atoms, transverse branch
cell = (2 / atoms)**(1 / 3)


def wave_number(f):
    return 2 / cell * np.arcsin(pi * f * cell / v_trans)


def dispersive_spectrum(f):
    slope = 2 * pi / v_trans / np.sqrt(1 - (pi * f * cell / v_trans)**2)
    return wave_number(f)**2 * slope * mean_energy(f)


step = 1e-4 * f_peak
numeric = (wave_number(f_peak + step)**3 - wave_number(f_peak - step)**3) / (6 * step)
assert np.isclose(numeric * mean_energy(f_peak), dispersive_spectrum(f_peak), rtol=1e-6)
scale = dispersive_spectrum(f_peak)
found = minimize_scalar(lambda g: -dispersive_spectrum(g * GHz) / scale,
                        bounds=(40, 80), method="bounded", options={"xatol": 1e-6})
dispersion_shift = found.x * GHz / f_peak - 1
assert 0 < dispersion_shift < 0.01

# Surface term of the mode count for scalar waves with hard walls
hard = np.cumsum(triple_counts(150, hard_wall=True))
radii = np.linspace(100, 149, 400)
missing = pi * radii**3 / 6 - hard[(radii**2).astype(int)]
assert abs(np.mean(missing / (3 * pi * radii**2 / 8)) - 1) < 0.03
surface = 3 * v_trans / (4 * side * f_peak)

# Thermal energy of degenerate carriers: Fermi integrals against T^2 law
t = 0.05


def fermi_integral(power, mu):
    return quad(lambda en: en**power * expit((mu - en) / t), 0, 4,
                points=[1.0], limit=200)[0]


mu = brentq(lambda m: fermi_integral(0.5, m) - 2 / 3, 0.8, 1.1)
heat = 1.5 * fermi_integral(1.5, mu) - 0.6
assert abs(heat / (pi**2 * t**2 / 4) - 1) < 0.02
carrier_energy = pi**2 / 4 * carriers * (kB * T)**2 * (
    1 / (fermi_electron * charge) + 1 / (fermi_hole * charge))

print("STATED CASE")
print(f"temperature: {T:.1f} K")
print(f"sound speed, all branches: {v:.0f} m/s")
print(f"thermal frequency kB T/h: {kB*T/h/GHz:.3f} GHz")
print(f"root x of frequency peak: {x_f:.5f}")
print(f"peak frequency: {f_peak/GHz:.2f} GHz")
print(f"phonon energy at peak: {h*f_peak/charge*1e3:.4f} meV")
print(f"wavelength at frequency peak: {wavelength/nm:.2f} nm")
print(f"root x of wavelength-spectrum peak: {x_w:.5f}")
print(f"peak of energy per unit wavelength: {wavelength_peak/nm:.2f} nm")
print(f"mean occupation at frequency peak: {occupation:.4f}")
print(f"peak height: {height*GHz*1e3:.3f} mJ/m3 per GHz")
print(f"total thermal energy density: {energy:.4f} J/m3")
print(f"half-maximum frequencies: {f_low/GHz:.1f} and {f_high/GHz:.1f} GHz")
print("CHECK BY COUNTING BOX MODES")
print(f"side of periodic box: {box*1e6:.0f} um")
print(f"integer triples summed: {counts_nonzero.sum():.3e}")
print(f"frequency peak from modes: {f_counted/GHz:.2f} GHz")
print(f"wavelength-spectrum peak from modes: {w_counted/nm:.2f} nm")
print(f"total energy from modes: {summed_energy([(v, 3)], box):.4f} J/m3")
print("BISMUTH, ROUGH INPUTS")
print(f"longitudinal speed: {v_long:.0f} m/s")
print(f"transverse speed, two branches: {v_trans:.0f} m/s")
print(f"mass density: {density/1000:.1f} g/cm3")
print(f"atom density: {atoms*1e-6:.3e} cm^-3")
print(f"frequency peak from modes, unequal speeds: {f_counted_bi/GHz:.2f} GHz")
print(f"longitudinal wavelength at peak: {v_long/f_peak/nm:.1f} nm")
print(f"transverse wavelength at peak: {v_trans/f_peak/nm:.1f} nm")
print(f"transverse share of thermal energy: {100*share:.1f} %")
print(f"phonon thermal energy density: {energy_bi:.2f} J/m3")
print("NEGLECTED EFFECTS IN BISMUTH")
print(f"Debye frequency: {f_debye/1e12:.2f} THz")
print(f"Debye temperature: {theta:.0f} K")
print(f"highest temperature with interior peak, linear dispersion up to one Debye cutoff: {T_limit:.0f} K")
print(f"cell length for dispersion estimate: {cell/nm:.3f} nm")
print(f"peak shift by dispersion, transverse, isotropic sine law with this cell length: {100*dispersion_shift:.2f} %")
print(f"crystal side: {side*1e3:.0f} mm")
print(f"surface reduction of mode density, scalar waves with hard walls: {surface:.1e} (fraction)")
print(f"rough speeds near the slow and fast ends: {slowest:.0f} and {fastest:.0f} m/s")
print(f"their wavelengths at peak: {slowest/f_peak/nm:.1f} and {fastest/f_peak/nm:.1f} nm")
print(f"electron density, equal to hole density: {carriers*1e-6:.0e} cm^-3")
print(f"Fermi energies, electrons and holes: {fermi_electron*1e3:.0f} and {fermi_hole*1e3:.0f} meV")
print(f"carrier thermal energy density, parabolic bands: {carrier_energy:.3f} J/m3")
print(f"carrier energy over phonon energy: {100*carrier_energy/energy_bi:.2f} %")
print("all good")
```

It prints:

```
STATED CASE
temperature: 1.0 K
sound speed, all branches: 5000 m/s
thermal frequency kB T/h: 20.837 GHz
root x of frequency peak: 2.82144
peak frequency: 58.79 GHz
phonon energy at peak: 0.2431 meV
wavelength at frequency peak: 85.05 nm
root x of wavelength-spectrum peak: 4.96511
peak of energy per unit wavelength: 48.33 nm
mean occupation at frequency peak: 0.0633
peak height: 2.570 mJ/m3 per GHz
total thermal energy density: 0.2446 J/m3
half-maximum frequencies: 24.1 and 112.8 GHz
CHECK BY COUNTING BOX MODES
side of periodic box: 12 um
integer triples summed: 2.145e+09
frequency peak from modes: 58.81 GHz
wavelength-spectrum peak from modes: 48.24 nm
total energy from modes: 0.2446 J/m3
BISMUTH, ROUGH INPUTS
longitudinal speed: 2300 m/s
transverse speed, two branches: 1200 m/s
mass density: 9.8 g/cm3
atom density: 2.824e+22 cm^-3
frequency peak from modes, unequal speeds: 58.81 GHz
longitudinal wavelength at peak: 39.1 nm
transverse wavelength at peak: 20.4 nm
transverse share of thermal energy: 93.4 %
phonon thermal energy density: 12.63 J/m3
NEGLECTED EFFECTS IN BISMUTH
Debye frequency: 2.54 THz
Debye temperature: 122 K
highest temperature with interior peak, linear dispersion up to one Debye cutoff: 43 K
cell length for dispersion estimate: 0.414 nm
peak shift by dispersion, transverse, isotropic sine law with this cell length: 0.28 %
crystal side: 1 mm
surface reduction of mode density, scalar waves with hard walls: 1.5e-05 (fraction)
rough speeds near the slow and fast ends: 900 and 2500 m/s
their wavelengths at peak: 15.3 and 42.5 nm
electron density, equal to hole density: 3e+17 cm^-3
Fermi energies, electrons and holes: 30 and 10 meV
carrier thermal energy density, parabolic bands: 0.117 J/m3
carrier energy over phonon energy: 0.93 %
all good
```
